**Ab initio ligand-field fit of a CASCI matrix in five d-like orbitals**

The program fits the matrix \(H=E_{\rm core}+\sum h_{pq}E_{pq}+\frac12\sum g_{pqrs}(E_{pq}E_{rs}-\delta_{qr}E_{ps})\) over all \(d^n\) determinants to 15 one-electron elements and the Racah parameters \(A,B,C\), with residual \(R\) and \(\sigma=\|R\|_F/\sqrt{\dim}\), using average-of-configuration Hartree–Fock orbitals aligned to d functions. It asserts design ranks of 17 for \(n=2,3,4,5,8\), 15 for \(n=1,9\) and 16 for \(d^2\) triplets, the \(d^2\) term formulas, orbital stationarity by finite difference, and agreement of the \(M_S=0\) spectrum with an independently built CI matrix. It asserts that the least-squares \(A,B,C\) equal those of the rotationally averaged \(g\) for each tested \(n\) from 2 to 8 and for \(M_S=0\) weights, that the traceless fitted field is that of \(h+(n-1)v/8\) with \(v_{pq}=\sum_r[2(pq|rr)-(pr|rq)]\) (of \(h+J/5\), \(J_{pq}=\sum_r(pq|rr)\), for the \(d^2\) \(M_S=0\) block), and that \(\|R_n\|^2=\binom{6}{n-2}\|R_2\|^2\). It further asserts a 103-dimensional residual space with ranks \(L=2,3,4,5,6,8\), the Weyl and Hoffman–Wielandt bounds, covariance under an SO(3) rotation, and a change of \(B\) with growth of \(R\) under a 30° \(xy/z^2\) mixing. For V³⁺ in def2-SVP the residual vanishes to rounding and the fit matches Slater integrals from radial quadrature, with \(B=0.1367\) and \(C=0.5141\) eV. For distorted VF₃ the output shows \(B=0.1154\), \(C=0.4443\), \(\sigma=0.0280\) eV and a largest level error of 0.057 eV, with 40% of \(\|R\|_F^2\) reproduced by a freely fitted first-order orbital scaling (an upper limit for the actual scaling at that order) and almost none removed by a local re-optimisation of the frame.

## Check in Python

```python
# Ab initio ligand-field fit. H = Ecore + sum h_pq E_pq + 1/2 sum g_pqrs e_pqrs in five
# d-aligned orbitals (xy,yz,z2,xz,x2-y2), n electrons, all determinants, is fitted by least
# squares to 15 one-electron elements and Racah A,B,C; R = residual, sigma=|R|_F/sqrt(dim).
# Tested: rank 17; A,B,C = rotational average of g; traceless h_fit = traceless
# [h+(n-1)v/8], v_pq = sum_r 2(pq|rr)-(pr|rq); R spans 103 dimensions with ranks
# L=2,3,4,5,6,8; |R_n|^2 = binom(6,n-2)|R_2|^2; level bounds; SO(3) covariance only.
import numpy as np
from itertools import combinations
from math import comb
from scipy.linalg import expm
from scipy.optimize import minimize
from scipy.special import eval_legendre
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, ao2mo, fci
EV = pc['Hartree energy in eV'][0]
CM = pc['hartree-inverse meter relationship'][0] / 100
I5 = np.eye(5)
def traceless(x): return x - np.trace(x) / 5 * I5
def row(x, d=3): return ' '.join(f'{y:.{d}f}' for y in x)
def rank(m): return np.linalg.matrix_rank(m, tol=1e-9 * np.linalg.norm(m, 2))
def rot4(g, u): return np.einsum('abcd,ap,bq,cr,ds->pqrs', g, u, u, u, u, optimize=True)

# d functions r.Q.r, rotation generators, angular tensors c^k by exact sphere quadrature
Q = np.zeros((5, 3, 3))
for p, (i, j) in {0: (0, 1), 1: (1, 2), 3: (0, 2)}.items():
    Q[p, i, j] = Q[p, j, i] = 2 ** -0.5
Q[2] = np.diag([-1, -1, 2]) / 6 ** 0.5
Q[4] = np.diag([1, -1, 0]) / 2 ** 0.5
gen = []
for i, j in ((1, 2), (2, 0), (0, 1)):
    K = np.zeros((3, 3)); K[i, j], K[j, i] = -1, 1
    gen.append(np.array([[np.trace(a @ (K @ b - b @ K)) for b in Q] for a in Q]))
assert np.allclose(-sum(l @ l for l in gen), 6 * I5)
ct, wt = np.polynomial.legendre.leggauss(6)
ph = np.arange(12) * np.pi / 6
pts = np.array([[np.sqrt(1 - c * c) * np.cos(f), np.sqrt(1 - c * c) * np.sin(f), c]
                for c in ct for f in ph])
wq = np.repeat(wt, 12) * np.pi / 6
dv = np.sqrt(15 / (8 * np.pi)) * np.einsum('gi,pij,gj->pg', pts, Q, pts)
rho = np.einsum('pg,qg,g->pqg', dv, dv, wq)
ck = {k: np.einsum('pqg,gh,rsh->pqrs', rho, eval_legendre(k, pts @ pts.T), rho,
                   optimize=True) for k in (0, 2, 4)}
gABC = [ck[0], 49 * ck[2], 1.4 * ck[0] + 7 * ck[2] + 12.6 * ck[4]]
def racah(F): return np.array([F[0] - F[4] / 9, F[2] / 49 - 5 * F[4] / 441, 35 * F[4] / 441])
def slater_proj(g): return {k: np.sum(g * ck[k]) / np.sum(ck[k] ** 2) for k in ck}

pairs = [(p, q) for p in range(5) for q in range(p + 1)]
def sym(p, q):
    x = np.zeros((5, 5)); x[p, q] = x[q, p] = 1; return x
class Space:
    def __init__(s, n):
        dets = [sum(1 << i for i in c) for c in combinations(range(10), n)]
        idx = {d: i for i, d in enumerate(dets)}
        s.n, s.dim = n, len(dets)
        s.ms2 = np.array([2 * bin(d & 31).count('1') - n for d in dets])
        s.E = np.zeros((5, 5, s.dim, s.dim))
        for j, d in enumerate(dets):
            for b in range(10):
                if not d >> b & 1: continue
                d1 = d ^ (1 << b); s1 = bin(d1 & ((1 << b) - 1)).count('1')
                for a in range(5 * (b // 5), 5 * (b // 5) + 5):
                    if d1 >> a & 1: continue
                    sg = s1 + bin(d1 & ((1 << a) - 1)).count('1')
                    s.E[a % 5, b % 5, idx[d1 | 1 << a], j] += (-1) ** sg
        s.ops = [s.one(sym(*pq)) for pq in pairs] + [s.two(t) for t in gABC]
    def one(s, h): return np.tensordot(h, s.E, 2)
    def two(s, g):
        return 0.5 * (np.matmul(s.E, np.tensordot(g, s.E, 2)).sum((0, 1))
                      - s.one(np.einsum('pqqs->ps', g)))
    def design(s, m): return np.array([o[np.ix_(m, m)].ravel() for o in s.ops]).T
    def fit(s, h, g, m=None):
        m = np.arange(s.dim) if m is None else m
        H = (s.one(h) + s.two(g))[np.ix_(m, m)]
        D = s.design(m)
        x = np.linalg.lstsq(D, H.ravel(), rcond=1e-10)[0]
        hf = sum(c * sym(*pq) for c, pq in zip(x, pairs))
        t = (np.trace(h) - np.trace(hf)) / 5
        abc = x[15:] - np.array([2 * t / (s.n - 1), 0, 0])
        return hf + t * I5, abc, H, H - (D @ x).reshape(H.shape)
sp = {n: Space(n) for n in (1, 2, 3, 4, 5, 8, 9)}
s2 = sp[2]
ranks = {n: rank(s.design(np.arange(s.dim))) for n, s in sp.items()}
trip, ms0 = np.where(s2.ms2 == 2)[0], np.where(s2.ms2 == 0)[0]
rank_trip = rank(s2.design(trip))
assert ranks == {1: 15, 2: 17, 3: 17, 4: 17, 5: 17, 8: 17, 9: 15} and rank_trip == 16
Lam = [s2.one(l) for l in gen]
l2, lv = np.linalg.eigh(-sum(a @ a for a in Lam))
term = {L: lv[:, abs(l2 - L * (L + 1)) < 1e-6] for L in range(5)}
coef = {3: (1, -8, 0), 1: (1, 7, 0), 2: (1, -3, 2), 4: (1, 4, 2), 0: (1, 14, 7)}
for L, c in coef.items():
    for o, y in zip(s2.ops[15:], c):
        assert np.allclose(o @ term[L], y * term[L], atol=1e-10)

def aoc(mol, n, ref):
    """average-of-configuration HF; returns aligned active orbitals and integrals"""
    S = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    eri = mol.intor('int2e', aosym='s8')
    w, u = np.linalg.eigh(S); X = u @ np.diag(w ** -0.5) @ u.T
    nc, f = (mol.nelectron - n) // 2, n / 10
    c, o, v = slice(0, nc), slice(nc, nc + 5), slice(nc + 5, None)
    def build(C):
        Dc, Do = C[:, c] @ C[:, c].T, C[:, o] @ C[:, o].T
        J, K = scf.hf.dot_eri_dm(eri, np.array([Dc, Do]), hermi=1)
        Gc, Go = 2 * J - K
        ec = mol.energy_nuc() + np.sum(Dc * (2 * h + Gc))
        e = ec + 2 * f * np.sum(Do * (h + Gc)) + n * (n - 1) / 90 * np.sum(Do * Go)
        return e, ec, Gc, Go
    J, K = scf.hf.dot_eri_dm(eri, np.asarray(scf.hf.init_guess_by_minao(mol)), hermi=1)
    F = X @ (h + J - 0.5 * K) @ X
    shift = np.zeros(len(S)); shift[o] = 0.5; shift[v] = 0.6
    Fs, Es, done = [], [], False
    for it in range(200):
        U = np.linalg.eigh(F)[1]
        op = np.sort(np.argsort(-((U.T @ X @ S @ ref) ** 2).sum(1))[:5])
        rest = [i for i in range(len(S)) if i not in op]
        U = U[:, rest[:nc] + list(op) + rest[nc:]]; C = X @ U
        e, ec, Gc, Go = build(C)
        Fc = C.T @ (h + Gc + f * Go) @ C; Fo = C.T @ (h + Gc + (n - 1) / 9 * Go) @ C
        up = np.zeros_like(S)
        up[c, v] = Fc[c, v]; up[o, v] = Fo[o, v]; up[c, o] = (Fc - f * Fo)[c, o] / (1 - f)
        if abs(up).max() < 1e-7:
            done = True; break
        R = up + up.T; R[c, c] = Fc[c, c]; R[o, o] = Fo[o, o]; R[v, v] = Fc[v, v]
        Fs = (Fs + [U @ R @ U.T])[-10:]; Es = (Es + [(U @ (up - up.T) @ U.T).ravel()])[-10:]
        m = len(Fs); B = np.ones((m + 1, m + 1)); B[m, m] = 0
        Bm = np.array(Es) @ np.array(Es).T; B[:m, :m] = Bm / Bm.diagonal().max()
        cf = np.linalg.lstsq(B, np.eye(m + 1)[m], rcond=1e-14)[0][:m]
        F = np.tensordot(cf, np.array(Fs), 1) + U @ np.diag(shift) @ U.T
    assert done
    k = np.random.default_rng(1).normal(size=S.shape); k -= k.T; k /= np.linalg.norm(k)
    slope = (build(C @ expm(1e-3 * k))[0] - build(C @ expm(-1e-3 * k))[0]) / 2e-3
    assert abs(slope) < 1e-4          # stationarity; O(t^2) difference error
    W, sv, Vt = np.linalg.svd(C[:, o].T @ S @ ref)
    Ca = np.ascontiguousarray(C[:, o] @ W @ Vt)
    g = ao2mo.restore(1, ao2mo.incore.full(eri, Ca), 5)
    return e, ec, Ca, Ca.T @ (h + Gc) @ Ca, g, sv

# free ion: zero residual, Slater integrals by radial quadrature
ion = gto.M(atom='V 0 0 0', basis='def2-svp', charge=3, verbose=0)
sh = max((b for b in range(ion.nbas) if ion.bas_angular(b) == 2), key=ion.bas_nprim)
a0 = ion.ao_loc_nr()[sh]
e_i, ec_i, C_i, h_i, g_i, _ = aoc(ion, 2, np.eye(ion.nao)[:, a0:a0 + 5])
hf_i, abc_i, _, R_i = s2.fit(h_i, g_i)
x = np.linspace(-7, 3, 20001); r = np.exp(x)
rad = ion.eval_gto('GTOval_sph', np.outer(r, [0, 0, 1.0])) @ C_i[:, 2] / np.sqrt(5 / (4 * np.pi))
P2 = (r * rad) ** 2 * r
Fq = {k: 2 * trapezoid(P2 * r ** (-k - 1.0) * cumulative_trapezoid(P2 * r ** k, x, initial=0), x)
      for k in (0, 2, 4)}
assert np.linalg.norm(R_i) < 1e-8 and abs(traceless(hf_i)).max() < 1e-8
assert np.allclose(abc_i, racah(Fq), rtol=2e-5)
print('design ranks by n:', ranks, '; d2 triplets only:', rank_trip)
print('V3+ def2-SVP average energy (eV): %.3f' % (e_i * EV))
print('V3+ F0 F2 F4 radial quadrature (eV):', row([Fq[k] * EV for k in Fq], 4))
print('V3+ fit A B C (eV):', row(abc_i * EV, 4), '; B C (cm-1):', row(abc_i[1:] * CM, 0))
print('V3+ sigma (eV): %.1e' % (np.linalg.norm(R_i) / 45 ** 0.5 * EV))

geo = [('V', (0, 0, 0)), ('F', (1.75, 0, 0)), ('F', (-0.80, 1.60, 0.30)), ('F', (-0.90, -1.45, 0.50))]
mol = gto.M(atom=geo, basis='def2-svp', verbose=0)
ref = np.zeros((mol.nao, 5)); ref[:ion.nao] = C_i
e, ec, Ca, h, g, sv = aoc(mol, 2, ref)
hf, abc, H, R = s2.fit(h, g)
assert abs(ec + np.trace(H) / 45 - e) < 1e-8
Hp = fci.direct_spin1.pspace(np.ascontiguousarray(h), g, 5, (1, 1), np=25)[1]
assert np.allclose(np.linalg.eigvalsh(Hp), np.linalg.eigvalsh(H[np.ix_(ms0, ms0)]), atol=1e-9)
Jm = np.einsum('pqrr->pq', g); v = 2 * Jm - np.einsum('prrq->pq', g)
Fk = slater_proj(g)
sig = {}
for n in (2, 3, 4, 5, 8):
    hn, an, _, Rn = sp[n].fit(h, g)
    assert np.allclose(traceless(hn), traceless(h + (n - 1) / 8 * v), atol=1e-9)
    assert np.allclose(an, racah(Fk), atol=1e-9)
    assert abs(np.sum(Rn ** 2) / np.sum(R ** 2) - comb(6, n - 2)) < 1e-6
    sig[n] = np.linalg.norm(Rn) / sp[n].dim ** 0.5 * EV
assert abs(traceless(v)).max() * (1 / 8 - 1 / 9) > 1e-6     # 1/8 and 1/9 distinguishable
tav = {L: np.trace(t.T @ H @ t) / t.shape[1] - 0.4 * np.trace(h) for L, t in term.items()}
for L in coef: assert abs(tav[L] - np.dot(coef[L], abc)) < 1e-9
h0, abc0, _, _ = s2.fit(h, g, ms0)
assert np.allclose(abc0, abc, atol=1e-9)
assert np.allclose(traceless(h0), traceless(h + Jm / 5), atol=1e-9) and abs(h0 - hf).max() > 1e-6

# residual space and its rotational ranks
D = s2.design(np.arange(45)); Qd = np.linalg.svd(D, full_matrices=False)[0][:, :17]
def out(m): return m - Qd @ (Qd.T @ m)
G = []
for i, a in enumerate(pairs):
    for b in pairs[:i + 1]:
        t = np.multiply.outer(sym(*a), sym(*b))
        G.append(s2.two(t + t.transpose(2, 3, 0, 1)).ravel())
G = np.array(G).T
nres = rank(out(G))
assert rank(G) == 120 and rank(np.hstack([G, D])) == 120 and nres == 103
Ur = np.linalg.svd(out(G), full_matrices=False)[0][:, :103]
def cas(m):
    return -sum(a @ (a @ m - m @ a) - (a @ m - m @ a) @ a for a in Lam)
cw, cv = np.linalg.eigh(Ur.T @ np.array([cas(u.reshape(45, 45)).ravel() for u in Ur.T]).T)
dims = {L: int(np.sum(abs(cw - L * (L + 1)) < 1e-6)) for L in range(9)}
assert dims == {0: 0, 1: 0, 2: 15, 3: 7, 4: 27, 5: 11, 6: 26, 7: 0, 8: 17}
amp = cv.T @ Ur.T @ R.ravel()
share = {L: np.sum(amp[abs(cw - L * (L + 1)) < 1e-6] ** 2) / np.sum(R ** 2) for L in (2, 3, 4, 5, 6, 8)}
assert abs(sum(share.values()) - 1) < 1e-8
gR = sum(a * t for a, t in zip(abc, gABC))
def scale(y):
    t = np.einsum('ap,aqrs->pqrs', y, gR); t = t + t.transpose(1, 0, 2, 3)
    return s2.two(t + t.transpose(2, 3, 0, 1)).ravel()
T = out(np.array([scale(sym(*pq)) for pq in pairs]).T)
expl = np.sum((T @ np.linalg.lstsq(T, R.ravel(), rcond=1e-9)[0]) ** 2) / np.sum(R ** 2)
assert expl <= share[2] + share[4] + 1e-9

# levels and bounds
HL = H - R
dE = np.linalg.eigvalsh(H) - np.linalg.eigvalsh(HL)
assert abs(dE).max() <= np.linalg.norm(R, 2) and np.sum(dE ** 2) <= np.sum(R ** 2)
Vs = np.hstack([term[0], term[2], term[4]])
lev = {k: (np.linalg.eigvalsh(m[np.ix_(trip, trip)]), np.linalg.eigvalsh(Vs.T @ m @ Vs))
       for k, m in (('CASCI', H), ('LF', HL))}

# frame dependence
Ds = expm(0.4 * gen[0] - 0.9 * gen[1] + 1.3 * gen[2])
h1, a1, _, R1 = s2.fit(Ds.T @ h @ Ds, rot4(g, Ds))
assert np.allclose(h1, Ds.T @ hf @ Ds, atol=1e-9) and np.allclose(a1, abc, atol=1e-9)
assert abs(np.linalg.norm(R1) - np.linalg.norm(R)) < 1e-9
kz = np.zeros((5, 5)); kz[0, 2], kz[2, 0] = np.pi / 6, -np.pi / 6
Do = expm(kz)
_, a2, H2, R2 = s2.fit(Do.T @ h @ Do, rot4(g, Do))
assert np.allclose(np.linalg.eigvalsh(H2), np.linalg.eigvalsh(H), atol=1e-9)
assert np.linalg.norm(R2) > 1.5 * np.linalg.norm(R) and abs(a2[1] - abc[1]) > 1e-5
def o5(y):
    k = np.zeros((5, 5)); k[np.triu_indices(5, 1)] = y; return expm(k - k.T)
opt = minimize(lambda y: np.sum(out(s2.two(rot4(g, o5(y))).ravel()) ** 2) * EV ** 2,
               np.zeros(10), method='BFGS', options={'maxiter': 40})
a3 = racah(slater_proj(rot4(g, o5(opt.x))))

print('VF3 F positions (angstrom), V at origin:', [a[1] for a in geo[1:]])
print('V-F distances (angstrom):', row([np.linalg.norm(a[1]) for a in geo[1:]]))
print('basis size %d; average energy, Ecore (eV): %.3f %.3f' % (mol.nao, e * EV, ec * EV))
print('singular values of overlap with free-ion 3d:', row(sv, 4))
print('tr h / 5 (eV): %.4f' % (np.trace(h) / 5 * EV))
for name, m in (('h', h), ('v/8', v / 8), ('h_fit', hf)):
    print('traceless', name, '(eV), lower triangle, order xy yz z2 xz x2-y2:')
    for p in range(5): print('   ', row(traceless(m)[p, :p + 1] * EV, 4))
for name, m in (('h', h), ('h_fit', hf), ('h_fit Ms=0 weights', h0)):
    print('eigenvalues traceless', name, '(eV):', row(np.linalg.eigvalsh(traceless(m)) * EV, 4))
print('projected F0 F2 F4 (eV):', row([Fk[k] * EV for k in Fk], 4))
print('fit A B C (eV):', row(abc * EV, 4), '; B C (cm-1):', row(abc[1:] * CM, 0))
print('B/B_ion, C/C_ion, C/B:', row([abc[1] / abc_i[1], abc[2] / abc_i[2], abc[2] / abc[1]], 4))
print('term averages 3F 3P 1D 1G 1S less 2tr(h)/5 (eV):', row([tav[L] * EV for L in coef], 4))
zero = lev['CASCI'][0][0]
for k in lev:
    print(k, 'triplets above CASCI ground (eV):', row((lev[k][0] - zero) * EV))
for k in lev:
    print(k, 'singlets 1-8 (eV):', row((lev[k][1][:8] - zero) * EV))
    print(k, 'singlets 9-15 (eV):', row((lev[k][1][8:] - zero) * EV))
print('|R|_F, |R|_2, sigma (eV):', row([np.linalg.norm(R) * EV, np.linalg.norm(R, 2) * EV, sig[2]], 4))
print('level error max, rms over 45 (eV):', row([abs(dE).max() * EV, np.mean(dE ** 2) ** 0.5 * EV], 4))
print('sigma for n=2,3,4,5,8, same orbitals (eV):', row(sig.values(), 4))
print('residual space dimension', nres, 'by L:', dims)
print('share of |R|^2 in L=2,3,4,5,6,8:', row(share.values()))
print('share of |R|^2 reproduced by best-fit first-order orbital scaling: %.3f' % expl)
print('xy/z2 mixed by 30 deg: B C sigma (eV):',
      row([a2[1] * EV, a2[2] * EV, np.linalg.norm(R2) / 45 ** 0.5 * EV], 4))
print('O(5) frame of least residual: B C sigma (eV):',
      row([a3[1] * EV, a3[2] * EV, (opt.fun / 45) ** 0.5], 4))
print('no test failed')
```

Running it gives:

```
design ranks by n: {1: np.int64(15), 2: np.int64(17), 3: np.int64(17), 4: np.int64(17), 5: np.int64(17), 8: np.int64(17), 9: np.int64(15)} ; d2 triplets only: 16
V3+ def2-SVP average energy (eV): -25604.277
V3+ F0 F2 F4 radial quadrature (eV): 21.5162 10.2959 6.4782
V3+ fit A B C (eV): 20.7964 0.1367 0.5141 ; B C (cm-1): 1102 4147
V3+ sigma (eV): 1.9e-13
VF3 F positions (angstrom), V at origin: [(1.75, 0, 0), (-0.8, 1.6, 0.3), (-0.9, -1.45, 0.5)]
V-F distances (angstrom): 1.750 1.814 1.778
basis size 73; average energy, Ecore (eV): -33766.894 -33717.058
singular values of overlap with free-ion 3d: 0.9663 0.9622 0.9472 0.9077 0.9046
tr h / 5 (eV): -34.2881
traceless h (eV), lower triangle, order xy yz z2 xz x2-y2:
    0.9382
    -0.6105 -0.6873
    -0.0184 -0.0061 -0.6760
    -0.1618 0.1043 0.0366 -0.7725
    0.0646 0.0834 -0.1664 0.0368 1.1977
traceless v/8 (eV), lower triangle, order xy yz z2 xz x2-y2:
    0.0106
    0.1368 0.1255
    0.0179 -0.0391 -0.2075
    0.0293 -0.0353 -0.1051 0.1507
    -0.0175 0.0016 0.0668 -0.0698 -0.0793
traceless h_fit (eV), lower triangle, order xy yz z2 xz x2-y2:
    0.9487
    -0.4737 -0.5618
    -0.0005 -0.0452 -0.8835
    -0.1325 0.0690 -0.0685 -0.6218
    0.0471 0.0850 -0.0996 -0.0329 1.1184
eigenvalues traceless h (eV): -0.9141 -0.7866 -0.6772 1.1455 1.2324
eigenvalues traceless h_fit (eV): -0.9105 -0.7146 -0.6015 1.0851 1.1414
eigenvalues traceless h_fit Ms=0 weights (eV): -0.9187 -0.7088 -0.5950 1.0836 1.1389
projected F0 F2 F4 (eV): 19.1960 8.7653 5.5984
fit A B C (eV): 18.5739 0.1154 0.4443 ; B C (cm-1): 931 3584
B/B_ion, C/C_ion, C/B: 0.8444 0.8642 3.8499
term averages 3F 3P 1D 1G 1S less 2tr(h)/5 (eV): 17.6506 19.3818 19.1163 19.9242 23.2999
CASCI triplets above CASCI ground (eV): 0.000 0.230 0.236 1.338 1.394 1.600 1.654 2.613 2.716 4.801
LF triplets above CASCI ground (eV): 0.032 0.231 0.244 1.321 1.376 1.588 1.659 2.603 2.715 4.812
CASCI singlets 1-8 (eV): 1.557 1.616 1.648 1.652 1.684 2.812 3.206 3.231
CASCI singlets 9-15 (eV): 3.284 3.305 3.837 3.879 5.616 5.617 7.579
LF singlets 1-8 (eV): 1.578 1.619 1.630 1.642 1.700 2.755 3.198 3.224
LF singlets 9-15 (eV): 3.298 3.322 3.852 3.879 5.619 5.620 7.587
|R|_F, |R|_2, sigma (eV): 0.1877 0.0811 0.0280
level error max, rms over 45 (eV): 0.0572 0.0159
sigma for n=2,3,4,5,8, same orbitals (eV): 0.0280 0.0420 0.0502 0.0529 0.0280
residual space dimension 103 by L: {0: 0, 1: 0, 2: 15, 3: 7, 4: 27, 5: 11, 6: 26, 7: 0, 8: 17}
share of |R|^2 in L=2,3,4,5,6,8: 0.193 0.003 0.535 0.001 0.263 0.006
share of |R|^2 reproduced by best-fit first-order orbital scaling: 0.403
xy/z2 mixed by 30 deg: B C sigma (eV): 0.0820 0.5278 0.4812
O(5) frame of least residual: B C sigma (eV): 0.1154 0.4443 0.0279
no test failed
```
